# Oxide thickness from accumulation capacitance with a silicon charge centroid: verification in Python

```python
# Result under test: the equivalent oxide thickness (EOT) of a MOS capacitor is
#   EOT = eps_ox/C - (k_ox/k_si) * z_ac
# C: small-signal accumulation capacitance per area; k_ox, k_si: relative
# permittivities of SiO2 and Si; z_ac: centroid, from the interface, of the
# charge ADDED by the small signal. z_dc: centroid of all accumulated charge.
# Internal units: nm, eV, V, electrons per nm^2, unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit

k_ox, k_si = 3.9, 11.7
C_uF = 2.0                       # uF/cm^2
C_si = C_uF * 1e-2               # F/m^2
z_given = 1.0                    # nm
q_over_eps0 = sc.e / sc.epsilon_0 * 1e9          # V nm
hb2_2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18  # eV nm^2
temperature = 300.0
kT = sc.k * temperature / sc.e

CET = k_ox * sc.epsilon_0 / C_si * 1e9
removed = k_ox / k_si * z_given
EOT = CET - removed

# Same formula in atomic units, where 4 pi eps0 = 1
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
C_au = C_si * hartree * bohr**2 / sc.e**2
EOT_au = k_ox / (4 * np.pi * C_au) - k_ox / k_si * z_given * 1e-9 / bohr
assert abs(EOT_au * bohr * 1e9 - EOT) < 1e-6


# Capacitance from the definition: integrate the field of a spread charge
def capacitance_from_field(profile, depth, thickness):
    x = np.linspace(0, depth, 20001)
    p = profile(x)
    dx = x[1] - x[0]
    below = np.concatenate(([0], np.cumsum((p[1:] + p[:-1]) / 2) * dx))
    field = (below[-1] - below) / below[-1] * q_over_eps0 / k_si
    drop_si = np.sum((field[1:] + field[:-1]) / 2) * dx
    drop_ox = thickness * q_over_eps0 / k_ox
    return sc.e * 1e18 / (drop_si + drop_ox) * 100    # uF/cm^2


C_smooth = capacitance_from_field(
    lambda x: x**2 * np.exp(-3 * x / z_given), 20 * z_given, EOT)
C_box = capacitance_from_field(lambda x: np.ones_like(x), 2 * z_given, EOT)
assert abs(C_smooth - C_uF) < 1e-4 and abs(C_box - C_uF) < 1e-4

# Self-consistent electron accumulation on (100) n-type silicon
# Each ladder: (mass normal to interface, in-plane density mass, valleys)
m_l, m_t = 0.916, 0.19
ladders = [(m_l, m_t, 2), (m_t, np.sqrt(m_l * m_t), 4)]
donors = 1e-3                    # nm^-3, equal to 1e18 cm^-3
K = q_over_eps0 / k_si
box = 30.0


def accumulate(sheet, U, h):
    """Potential energy, density and first-ladder levels; Fermi level is 0."""
    for _ in range(100):
        energies, probs, dos = [], [], []
        for mz, md, valleys in ladders:
            t = hb2_2m / (mz * h * h)
            E, psi = eigh_tridiagonal(
                2 * t + U[1:-1], -t * np.ones(len(U) - 3),
                select="i", select_range=(0, 44))
            energies.append(E)
            probs.append(psi.T**2 / h)
            dos.append(np.full(len(E), valleys * md / (2 * np.pi * hb2_2m)))
        E_all = np.concatenate(energies)[:, None]
        P_all = np.vstack(probs)
        D_all = np.concatenate(dos)[:, None]
        V = U.copy()
        for _ in range(100):
            arg = -(E_all + (V - U)[None, 1:-1]) / kT
            n = np.sum(P_all * D_all * kT * np.logaddexp(0, arg), axis=0)
            slope = -np.sum(P_all * D_all * expit(arg), axis=0)
            res = np.empty_like(V)
            res[0] = (V[1] - V[0]) / h - K * sheet - h / 2 * K * donors
            res[-1] = -(V[-1] - V[-2]) / h - h / 2 * K * donors
            res[1:-1] = (V[2:] - 2 * V[1:-1] + V[:-2]) / h \
                - h * K * (donors - n)
            band = np.full((3, len(V)), 1 / h)
            band[1] = -2 / h
            band[1, 0] = band[1, -1] = -1 / h
            band[1, 1:-1] += h * K * slope
            step = solve_banded((1, 1), band, -res)
            V = V + step
            if np.max(np.abs(step)) < 1e-10:
                break
        else:
            raise RuntimeError("Poisson iteration did not converge")
        if np.max(np.abs(V - U)) < 1e-8:
            return V, n, energies[0]
        U = U + 0.8 * (V - U)
    raise RuntimeError("self-consistency not reached")


def study(sheets, h):
    x = np.arange(int(round(box / h)) + 1) * h
    U, n_zero, _ = accumulate(0.0, np.full(len(x), 0.086), h)
    xi = x[1:-1]
    rows = []
    for N in sheets:
        U, n, levels = accumulate(N, U, h)
        d = 0.02 * N
        U_hi, n_hi, _ = accumulate(N + d, U, h)
        U_lo, n_lo, _ = accumulate(N - d, U, h)
        z_ac = np.sum(xi * (n_hi - n_lo)) / np.sum(n_hi - n_lo)
        z_dc = np.sum(xi * (n - n_zero)) / np.sum(n - n_zero)
        dV = 2 * d * EOT * q_over_eps0 / k_ox - (U_hi[0] - U_lo[0])
        cap = sc.e * 1e18 * 2 * d / dV * 100
        rows.append(dict(N=N, z_ac=z_ac, z_dc=z_dc, C=cap,
                         U=U, x=x, levels=levels))
    return rows


rows = study([0.05, 0.10, 0.20], 0.1)
for r in rows:
    cet = k_ox * sc.epsilon_0 / (r["C"] * 1e-2) * 1e9
    r["back_ac"] = cet - k_ox / k_si * r["z_ac"]
    r["back_dc"] = cet - k_ox / k_si * r["z_dc"]
    assert abs(r["back_ac"] - EOT) < 0.005      # finite box
    assert abs(r["back_dc"] - EOT) > 0.03       # static centroid must fail
assert rows[0]["z_ac"] > rows[1]["z_ac"] > rows[2]["z_ac"]
coarse = study([0.10], 0.2)[0]
grid_change = abs(coarse["z_ac"] - rows[1]["z_ac"])
assert grid_change < 0.03
ref = rows[1]
N_ref = ref["N"]
ratio = ref["z_ac"] / ref["z_dc"]
EOT_if_static = CET - k_ox / k_si * ratio * z_given

# Penetration into the oxide: ground state with hard wall and finite barrier,
# in the frozen potential at N_ref. This static shift is a slightly low guide to
# the small-signal shift, which is larger still near twice N_ref, where the model
# gives the stated capacitance and centroid.
barrier_eV, m_ox = 3.1, 0.5
field_ox = N_ref * q_over_eps0 / k_ox            # V/nm
hf = 0.02
xf = np.arange(-50, 601) * hf
surface = ref["U"][0]
pot = np.where(xf > 0, np.interp(xf, ref["x"], ref["U"]),
               surface + barrier_eV + field_ox * xf)
pot[50] = surface + barrier_eV / 2
mid_mass = np.where(xf[:-1] + hf / 2 > 0, m_l, m_ox)
hop = hb2_2m / (mid_mass * hf**2)
weight = np.where(xf > 0, xf * k_ox / k_si, xf)  # oxide-equivalent distance


def equivalent_depth(first):
    diag = hop[first - 1:-1] + hop[first:] + pot[first:-1]
    _, v = eigh_tridiagonal(diag, -hop[first:-1],
                            select="i", select_range=(0, 0))
    return np.sum(v[:, 0]**2 * weight[first:-1])


penetration = equivalent_depth(51) - equivalent_depth(1)
assert 0 < penetration < 0.1

# Direct tunnelling, semiclassical order of magnitude at N_ref. The model gives
# the stated capacitance and centroid near twice N_ref, where leakage and the
# CET error it causes are far larger. G is a low estimate: level and attempt
# frequency are held fixed, and higher levels are left out.
E1 = ref["levels"][0] - surface
attempt = (ref["levels"][1] - ref["levels"][0]) * sc.e / sc.h


def decay_squared(x, N):
    height = barrier_eV - E1 - N * q_over_eps0 / k_ox * x
    return m_ox * height / hb2_2m


def leakage(N):
    action = quad(lambda x: np.sqrt(decay_squared(x, N)), 0, EOT)[0]
    return sc.e * N * 1e14 * attempt * np.exp(-2 * action), action


J, action = leakage(N_ref)
k_start = np.sqrt(decay_squared(0, N_ref))
wave = solve_ivp(lambda x, y: [y[1], decay_squared(x, N_ref) * y[0]],
                 (0, EOT), [1.0, k_start], rtol=1e-8, atol=1e-10)
attenuation_ratio = wave.y[0, -1]**2 / np.exp(2 * action)
assert 0.5 < attenuation_ratio < 2.0
dN = 0.01 * N_ref
dV_gate = sc.e * 2 * dN * 1e14 / (C_uF * 1e-6)
G = (leakage(N_ref + dN)[0] - leakage(N_ref - dN)[0]) / dV_gate
omega = 2 * np.pi * 1e6
wC = omega * C_uF * 1e-6
area, resistance = 1e-5, 50.0                    # cm^2, ohm
R = area * resistance                            # ohm cm^2
Y = 1 / (R + 1 / (G + 1j * wC))
C_apparent = Y.imag / omega * 1e6
C_formula = C_uF / ((1 + G * R)**2 + (wC * R)**2)
assert abs(C_apparent - C_formula) < 1e-9
series_error = CET * (C_uF / C_apparent - 1)

# Depleted n+ polysilicon gate, if it replaces the metal: depletion approximation
# at N_ref, without quantum repulsion of the gate electrons from the oxide.
# The given centroid belongs to about twice N_ref, where W_poly is doubled, so
# subtracting poly_part from EOT below does not give a consistent device.
N_poly = 0.1                                     # nm^-3, equal to 1e20 cm^-3


def gate_drop(N):
    return K * quad(lambda x: x * N_poly, 0, N / N_poly)[0]


W_poly = N_ref / N_poly
W_ac = (gate_drop(N_ref + dN) - gate_drop(N_ref - dN)) / (2 * dN) / K
assert abs(W_ac - W_poly) < 1e-6
poly_part = k_ox / k_si * W_poly

# Interface traps that follow the signal, found from charge balance
D_it = 1e12                                      # cm^-2 eV^-1
C_it = sc.e * D_it * 1e6                         # uF/cm^2
C_layer = k_si * sc.epsilon_0 / (z_given * 1e-9) * 100


def gate_charge(thickness):
    C_ins = k_ox * sc.epsilon_0 / (thickness * 1e-9) * 100
    psi = brentq(lambda p: C_ins * (1 - p) - (C_layer + C_it) * p, 0, 1)
    return C_ins * (1 - psi)


EOT_trap = brentq(lambda t: gate_charge(t) - C_uF, 0.5, 3.0)
trap_formula = CET - k_ox * sc.epsilon_0 * 1e11 / (C_layer + C_it)
assert abs(EOT_trap - trap_formula) < 1e-6

print(f"Measured capacitance: {C_uF:.3f} uF/cm2")
print(f"Relative permittivities SiO2, Si: {k_ox}, {k_si}")
print(f"Given small-signal centroid: {z_given:.3f} nm")
print(f"Capacitance-equivalent thickness CET: {CET:.4f} nm")
print(f"Centroid part, oxide equivalent: {removed:.4f} nm")
print(f"EOT: {EOT:.4f} nm = {EOT*10:.3f} angstrom")
print(f"Wrong result, full 1 nm subtracted: {CET-z_given:.4f} nm")
print(f"EOT change for +0.1 nm centroid: {-0.1*k_ox/k_si:.4f} nm")
print(f"EOT change for +1 % capacitance: {CET/1.01-CET:.4f} nm")
print(f"Silicon layer capacitance: {C_layer:.3f} uF/cm2")
print(f"Field integration, smooth profile: {C_smooth:.5f} uF/cm2")
print(f"Field integration, box profile: {C_box:.5f} uF/cm2")
print(f"Model: T = {temperature:.0f} K, donors {donors*1e21:.1e} cm-3")
for r in rows:
    print(f"Sheet density {r['N']*1e14:.1e} cm-2: C = {r['C']:.4f} uF/cm2")
    print(f"  z_ac = {r['z_ac']:.3f} nm, z_dc = {r['z_dc']:.3f} nm")
    print(f"  EOT back with z_ac {r['back_ac']:.4f} nm, "
          f"with z_dc {r['back_dc']:.4f} nm")
print(f"Change of z_ac on doubled grid step: {grid_change:.4f} nm")
print(f"Ratio z_ac/z_dc at 1e13 cm-2: {ratio:.3f}")
print(f"EOT if 1 nm were z_dc, model ratio: {EOT_if_static:.3f} nm")
print(f"Oxide field at 1e13 cm-2: {field_ox*10:.2f} MV/cm")
print(f"Oxide voltage at 1e13 cm-2: {field_ox*EOT:.3f} V")
print(f"Barrier {barrier_eV} eV, oxide mass {m_ox} electron masses")
print(f"Penetration, EOT underestimated by: {penetration:.4f} nm")
print(f"Lowest level above surface band edge: {E1:.3f} eV")
print(f"Attempt frequency: {attempt:.2e} 1/s")
print(f"Tunnelling factor exp(-2S): {np.exp(-2*action):.2e}")
print(f"Wave equation / semiclassical growth: {attenuation_ratio:.3f}")
print(f"Leakage, order of magnitude: {J:.2e} A/cm2")
print(f"Leakage conductance, low estimate: {G:.2e} S/cm2")
print(f"omega C at 1 MHz: {wC:.2f} S/cm2; G/(omega C): {G/wC:.2f}")
print(f"Series resistance: {resistance:.0f} ohm on {area:.0e} cm2")
print(f"Apparent parallel capacitance: {C_apparent:.4f} uF/cm2")
print(f"CET error for this G (far larger for given data): {series_error:.4f} nm")
print(f"Polysilicon donors: {N_poly*1e21:.1e} cm-3")
print(f"Polysilicon depletion width: {W_poly:.3f} nm")
print(f"Its oxide-equivalent part: {poly_part:.4f} nm")
print(f"EOT minus that part (densities not matched): {EOT-poly_part:.4f} nm")
print(f"Trap density {D_it:.0e} cm-2 eV-1: C_it = {C_it:.3f} uF/cm2")
print(f"EOT change if all traps respond: {EOT_trap-EOT:.4f} nm")
print("no test failed")
```

Running it gives:

```
Measured capacitance: 2.000 uF/cm2
Relative permittivities SiO2, Si: 3.9, 11.7
Given small-signal centroid: 1.000 nm
Capacitance-equivalent thickness CET: 1.7266 nm
Centroid part, oxide equivalent: 0.3333 nm
EOT: 1.3932 nm = 13.932 angstrom
Wrong result, full 1 nm subtracted: 0.7266 nm
EOT change for +0.1 nm centroid: -0.0333 nm
EOT change for +1 % capacitance: -0.0171 nm
Silicon layer capacitance: 10.359 uF/cm2
Field integration, smooth profile: 2.00000 uF/cm2
Field integration, box profile: 2.00000 uF/cm2
Model: T = 300 K, donors 1.0e+18 cm-3
Sheet density 5.0e+12 cm-2: C = 1.7693 uF/cm2
  z_ac = 1.675 nm, z_dc = 2.633 nm
  EOT back with z_ac 1.3933 nm, with z_dc 1.0741 nm
Sheet density 1.0e+13 cm-2: C = 1.9040 uF/cm2
  z_ac = 1.261 nm, z_dc = 2.030 nm
  EOT back with z_ac 1.3932 nm, with z_dc 1.1369 nm
Sheet density 2.0e+13 cm-2: C = 1.9967 uF/cm2
  z_ac = 1.009 nm, z_dc = 1.571 nm
  EOT back with z_ac 1.3932 nm, with z_dc 1.2059 nm
Change of z_ac on doubled grid step: 0.0035 nm
Ratio z_ac/z_dc at 1e13 cm-2: 0.621
EOT if 1 nm were z_dc, model ratio: 1.519 nm
Oxide field at 1e13 cm-2: 4.64 MV/cm
Oxide voltage at 1e13 cm-2: 0.646 V
Barrier 3.1 eV, oxide mass 0.5 electron masses
Penetration, EOT underestimated by: 0.0409 nm
Lowest level above surface band edge: 0.208 eV
Attempt frequency: 1.96e+13 1/s
Tunnelling factor exp(-2S): 9.51e-08
Wave equation / semiclassical growth: 1.125
Leakage, order of magnitude: 2.99e+00 A/cm2
Leakage conductance, low estimate: 7.62e+00 S/cm2
omega C at 1 MHz: 12.57 S/cm2; G/(omega C): 0.61
Series resistance: 50 ohm on 1e-05 cm2
Apparent parallel capacitance: 1.9848 uF/cm2
CET error for this G (far larger for given data): 0.0132 nm
Polysilicon donors: 1.0e+20 cm-3
Polysilicon depletion width: 1.000 nm
Its oxide-equivalent part: 0.3333 nm
EOT minus that part (densities not matched): 1.0599 nm
Trap density 1e+12 cm-2 eV-1: C_it = 0.160 uF/cm2
EOT change if all traps respond: 0.0051 nm
no test failed
```
